Electronic susceptibility from the refractive index at 633 nm

**Question**

I am stuck on an exercise about high-k gate dielectrics. It says: "Using a single electronic oscillator at 10 eV, show that squaring the refractive index measured at 633 nm overestimates the zero-frequency electronic susceptibility by about four percent."

I took an oxide film with n = 2.00, so n² = 4.00. When I compare this with the susceptibility of the oscillator model, the discrepancy is nearly ten times larger than four percent. When I compare permittivities instead, I get about three percent. Neither is the stated answer.

I am also unsure what "zero-frequency electronic" means. The film has a static permittivity of about 20, which is nowhere near 4. Is the square of the index not wrong by a factor of five, then? And how far should I trust a model in which all the electrons share one resonance?

**Answer**

The wording of the exercise is loose. The square of the refractive index is a relative permittivity, and a susceptibility is that permittivity minus one. The claim that can be shown is that n² − 1, measured at 633 nm, exceeds the zero-frequency electronic susceptibility by about four percent. Your other two numbers come from comparing different pairs of quantities.

**Which quantities are compared**

I write F for the electric field, so that E can stand for photon energy. In SI units the polarization P and the susceptibility χ are related by

P = ε₀ χ F.

The displacement field is D = ε₀F + P = ε₀(1 + χ)F, so the relative permittivity is 1 + χ.

In an oxide, both electrons and ions contribute to χ. The ions are heavy and follow fields up to infrared frequencies. The electrons follow much faster fields. The "zero-frequency electronic susceptibility", χ₀ below, is what a constant field would produce if the ions were held in place and the electrons alone responded. It is not the full static susceptibility of the film. I leave the ions out at first and return to them once the electronic result is in hand.

**The oscillator**

Let there be N electronic oscillators per unit volume, each with charge q, mass m and displacement u. For a harmonic restoring force without damping,

m d²u/dt² = −m ω₀² u + qF.

The polarization is P = Nqu. Multiplying the equation by Nq/m gives

d²P/dt² + ω₀² P = (Nq²/m) F.

In a constant field the time derivative vanishes, and P = (Nq²/mω₀²)F. Comparison with P = ε₀χ₀F gives

χ₀ = Nq²/(ε₀ m ω₀²).

The factor Nq²/m can therefore be replaced by ε₀ω₀²χ₀:

d²P/dt² + ω₀² P = ε₀ ω₀² χ₀ F.

Here F is the macroscopic field, the one that appears in Maxwell's equations. One might object that each oscillator feels a local field instead, for example F + P/(3ε₀) in a cubic arrangement of point dipoles. The extra term is proportional to P. Moved to the left-hand side, it lowers the coefficient of P and leaves the form of the equation unchanged. The frequency ω₀ is then the shifted one, at which the film actually responds resonantly to the macroscopic field. The stated four percent follows when the 10 eV of the exercise is read as this shifted resonance, with no further local-field correction applied. The reading matters. If 10 eV were the bare resonance, the shifted one for a film with n = 2.00 would lie at 7.2 eV, and the excess derived below would be 8.0 percent.

Now let the field oscillate, F = F₁ cos ωt, and look for a steady response P = P₁ cos ωt. Two time derivatives of the cosine give a factor −ω², so

(ω₀² − ω²) P₁ = ε₀ ω₀² χ₀ F₁.

Dividing by ε₀F₁(ω₀² − ω²), and then dividing numerator and denominator by ω₀², we find

χ(ω) = χ₀/(1 − ω²/ω₀²).

Below resonance the denominator is less than one, so the optical susceptibility is larger than the static one. The mechanical reason is this. At maximum displacement the charge must accelerate back towards the centre. The restoring force therefore has to exceed the driving force, which points outwards at that moment. In a constant field the two forces merely balance. A larger restoring force means a larger displacement.

**From the susceptibility to the index**

Take a plane wave travelling along z, with its electric field F along x and its magnetic field B along y, in a nonmagnetic and isotropic film. Maxwell's equations reduce to

∂F/∂z = −∂B/∂t,
−∂B/∂z = μ₀ ∂D/∂t.

Differentiate the first with respect to z and use the second to eliminate B:

∂²F/∂z² = −∂/∂t(∂B/∂z) = μ₀ ∂²D/∂t².

For a wave cos(kz − ωt), both second derivatives bring down a minus sign. With D = ε₀(1 + χ)F and μ₀ε₀ = 1/c²,

k² = (ω²/c²)(1 + χ(ω)).

The refractive index is n = ck/ω, hence

n² = 1 + χ(ω), or n² − 1 = χ(ω).

This is where the one has to be subtracted. It represents the vacuum, which contributes to the permittivity but has no polarization.

**The four percent**

Define x = (ω/ω₀)² = (E/E₀)², where E is the photon energy and E₀ = ħω₀. The relative excess, measured against the true value χ₀, is

δ = (n² − 1 − χ₀)/χ₀ = 1/(1 − x) − 1 = x/(1 − x).

The oscillator strength has cancelled. Within this model the answer depends on the two energies alone, and you do not need to know n to find it.

A vacuum wavelength of 633 nm corresponds to E = hc/λ = 1.9587 eV. With E₀ = 10 eV,

x = (1.9587/10)² = 0.03836,

δ = 0.03836/(1 − 0.03836) = 0.0399.

The excess is 3.99 percent, which is the "about four percent" of the exercise.

For small x the expansion is δ = x + x² + …, and its first term gives 3.84 percent. That number also has a meaning of its own. Solving n² − 1 = χ₀/(1 − x) for χ₀ gives

χ₀ = (n² − 1)(1 − x).

So the measured value must be reduced by 3.84 percent of itself, while it exceeds the true value by 3.99 percent of the true value. The difference between the two percentages is a difference of reference.

**Your film, and your other two numbers**

With n = 2.00 we have n² − 1 = 3.000, and

χ₀ = 3.000 × (1 − 0.03836) = 2.885.

The measured value is too large by 3.000 − 2.885 = 0.115, and 0.115/2.885 is again four percent.

Your first comparison set n² = 4.000 against χ₀ = 2.885. The ratio exceeds one by about 39 percent. Of the difference of 1.115, the vacuum term accounts for 1 and the frequency dependence for 0.115. Most of that discrepancy therefore has nothing to do with the oscillator.

Your second comparison set n² against the electronic permittivity 1 + χ₀ = 3.885. The absolute difference is still 0.115, because the one cancels in the subtraction, but it is now divided by a larger number:

0.115/3.885 = 0.0296, or 2.96 percent.

In general,

[n² − (1 + χ₀)]/(1 + χ₀) = δ χ₀/(1 + χ₀).

This does depend on the strength of the oscillator. For a weakly polarizable medium, with χ₀ much less than one, it is far smaller than δ. For a very polarizable one it approaches δ from below. Your three percent is a correct answer to a different question.

**Two checks by other routes**

The first check avoids the steady-state formula. I integrated the equation of motion in time for a resonance at 10 eV, switching the field on slowly compared with the oscillator's own period. I did this once with a constant final field and once with a field oscillating at 1.9587 eV. The in-phase response to the second exceeded the response to the first by 3.99 percent, in agreement with x/(1 − x).

The second check runs the measurement backwards. Fix the wavevector of the light at the value that belongs to n = 2.00 at 633 nm, and ask at what photon energy the film carries such a wave. The wave equation and the oscillator equation are then two coupled equations for F and P. Their solutions obey

ω²[1 + χ₀/(1 − ω²/ω₀²)] = c²k².

Multiplying by ω₀² − ω² and collecting powers of ω gives

ω⁴ − ω²[ω₀²(1 + χ₀) + c²k²] + c²k²ω₀² = 0.

This is a quadratic in ω². Its lower root is the light wave in the transparent region. Solving the coupled equations numerically with χ₀ = 2.885 returns 1.9587 eV, the energy of the light used in the measurement. If the uncorrected 3.000 is inserted as the static susceptibility, the result is 1.9308 eV. The film would then be too polarizable, and the wave with this wavevector would oscillate too slowly.

**Longer and shorter wavelengths**

Since E is inversely proportional to λ, the excess falls roughly as 1/λ² when x is small. Measuring further into the red reduces the electronic correction, but the opposite contribution of the ions, treated below, grows as λ². For the film considered here the two cancel near 1.5 µm, where the photon energy is still about 28 times the ionic resonance. Near 3.5 µm the net error is again four percent, with the opposite sign.

In the other direction the correction grows faster than x. At E = E₀/√2 we have x = 1/2, and n² − 1 is twice χ₀. As E approaches E₀ the formula diverges. That is a failure of the undamped model, since a real resonance has a width. Above E₀ the oscillator moves against the driving force and its χ is negative, so there n² − 1 cannot serve as an estimate of χ₀ at all.

If you can measure n at several wavelengths in the transparent region, you need not assume 10 eV. Taking the reciprocal of the oscillator formula gives

1/(n² − 1) = 1/χ₀ − E²/(χ₀E₀²).

A plot of 1/(n² − 1) against E² is a straight line in this model. Its intercept at E = 0 is 1/χ₀. Its slope is −1/(χ₀E₀²), so the intercept divided by the magnitude of the slope is E₀². Visible curvature in the plot would tell you that a single undamped oscillator does not describe the data. A straight plot does not prove the converse. Two equal resonances at 8 and 14 eV depart from a least-squares straight line by less than 5 × 10⁻⁴ in n between 400 and 1000 nm, so the fitted E₀ is an effective energy. The ionic term treated below shifts the fitted χ₀ over this range by about −0.3 percent and lowers the fitted E₀ from 10 to about 9.9 eV. It also bends the plot by about 7 × 10⁻⁴ in n, so curvature of that size need not come from the electrons.

**Where the static permittivity of 20 comes from**

The ions add a polarization of their own. Suppose they too act as one undamped oscillator, with a resonance at 0.03 eV, a rough typical value for an oxide of this kind. The static permittivity is the sum of the vacuum, electronic and ionic parts, so the static ionic susceptibility is

χ_ion(0) = 20 − 3.885 = 16.12,

to the rounding of the inputs. At the photon energy of the measurement, the same oscillator formula gives

χ_ion(E) = 16.12/[1 − (1.9587/0.03)²] = −0.0038.

The response that dominates in a constant field has almost disappeared. It is negative because the light oscillates far faster than the ionic resonance, and the ions then move in opposition to the force on them. An index measured at 633 nm therefore does not measure the permittivity of 20 at all. It measures the electronic part, slightly disturbed by the ions.

The disturbance is easily included. The electrons must supply 3.000 + 0.0038 at 633 nm, and the inferred χ₀ rises by 0.13 percent. This acts against the four percent correction but is much smaller.

If you want to split the static permittivity into its two parts, the correction matters even less. Using n² = 4.00 as the electronic permittivity leaves 16.00 for the ions instead of 16.12, which is low by 0.7 percent. The gate capacitance in a constant field depends on the sum, and the sum is unaffected by how you divide it.

**How far to trust one resonance at 10 eV**

The chosen resonance energy is the weakest point. Keeping the photon energy fixed and moving the single resonance to 8 eV raises the excess to 6.38 percent. Moving it to 12 eV lowers it to 2.74 percent. So "four percent" is a statement about a 10 eV oscillator and not about oxides in general.

Real electrons absorb over a broad range of energies. For several undamped oscillators with static susceptibilities χ_j and resonance energies E_j, the contributions add:

χ(E) = Σ χ_j/(1 − x_j), with x_j = (E/E_j)² and χ₀ = Σ χ_j.

Subtracting χ₀ and dividing by it gives

δ = Σ (χ_j/χ₀) x_j/(1 − x_j).

The total excess is an average of the individual ones, weighted by their shares of the static susceptibility. With equal shares at 8 and 14 eV it is 4.19 percent. The mean of these two energies is 11 eV, yet the excess is larger than for a single resonance at 10 eV. The reason is that x_j varies as 1/E_j², so the lower resonance counts for more. A single oscillator is thus a usable summary of a broad spectrum, provided that its energy is understood as an effective one.

Damping matters less here. Adding a friction term γ dP/dt to the left-hand side of the oscillator equation, and using complex fields proportional to exp(−iωt), gives

χ(ω) = χ₀ω₀²/(ω₀² − ω² − iγω).

The index is now the real part of √(1 + χ). With ħγ = 1 eV and χ₀ held at 2.885, the excess becomes 3.95 percent instead of 3.99. This damping also gives the index an imaginary part of 0.015 at 633 nm, an absorption of about 3000 cm⁻¹. That is far more than a transparent oxide shows, so a friction term weak enough to leave the film transparent shifts the excess far less. This does not bound the effect of a broad absorption band without such a tail. A Gaussian line centred at 10 eV is transparent at 633 nm, yet it raises the excess to 4.03, 4.15 and 4.39 percent for full widths of 1, 2 and 3 eV. Such a width acts as a spread of resonance energies, as in the sum above.

The accuracy of the index deserves more attention. For a small error Δn,

Δ(n² − 1)/(n² − 1) ≈ 2nΔn/(n² − 1).

With n = 2.00 and Δn = 0.01 this is 0.04/3, and the unexpanded calculation gives 1.34 percent. An index error of about 0.03 would be as large as the whole correction, since 0.115/(2 × 2.00) is 0.029. If your index is no better than that, the correction is still right in principle, but it will not improve the result noticeably.

Temperature enters in two ways. Suppose the film warms by 60 K and its resonance falls by 0.5 meV/K, a rough assumed value, from 10 to 9.97 eV. The excess changes from 3.99 to 4.01 percent, which is negligible. The susceptibility itself changes more. At fixed oscillator strength Nq²/m it varies as 1/ω₀², so it rises by (10/9.97)² − 1 = 0.60 percent. Thermal expansion would also change N, and I have not included that. The assumed shift corresponds to dn/dT of about 8 × 10⁻⁵ per kelvin, several times the values of order 10⁻⁵ per kelvin measured for hafnia and zirconia. The 0.60 percent is therefore a generous estimate and not a prediction for such films.

**Compared with a real gate stack**

An index near 2, a static permittivity near 20 and an effective electronic resonance near 10 eV are roughly typical of several transition-metal-oxide gate dielectrics, though not of all of them. The assumption that a real film breaks most clearly is the single, known resonance. For the range considered here, 8 to 12 eV, that moves the excess between about 3 and 6 percent. Oxides with narrower gaps lie outside this range, and in rutile TiO₂ the excess is above ten percent. A film a few nanometres thick adds a practical difficulty: its index may be uncertain by more than 0.01, because the optical signal depends on thickness and on any interfacial layer as well as on n. The model also assumes an isotropic film. In a film with oriented crystal grains, n and χ₀ must refer to the same field direction.

For the exercise as set, the result to report is (n² − 1)/χ₀ = 1.04, with the one subtracted and the 10 eV resonance stated. The numerical output below lists the values used here.

Values computed for the example and the checks

```
wavelength: 633 nm
photon energy E: 1.9587 eV
electronic resonance E0: 10.0 eV
x = (E/E0)^2: 0.03836 (no unit)
excess of n^2-1 over chi0, formula: 3.99 %
same excess, time integration: 3.99 %
leading term x alone: 3.84 %
refractive index n: 2.00 (no unit)
n^2: 4.000 (no unit)
n^2-1: 3.000 (no unit)
chi0: 2.885 (no unit)
difference n^2-1-chi0: 0.115 (no unit)
electronic permittivity 1+chi0: 3.885 (no unit)
excess of n^2 over 1+chi0: 2.96 %
excess of n^2 over chi0 (1 forgotten): 38.7 %
wave energy returned with chi0: 1.9587 eV
wave energy if n^2-1 is used as chi0: 1.9308 eV
Neglected effects, rough typical inputs
excess for resonance at 8 eV: 6.38 %
excess for resonance at 12 eV: 2.74 %
two resonances: 8 and 14 eV
excess for two resonances: 4.19 %
damping width: 1.0 eV
excess with damping: 3.95 %
static permittivity of film: 20 (no unit)
ionic mode energy: 0.03 eV
ionic static susceptibility: 16.12 (no unit)
ionic susceptibility at 633 nm: -0.0038 (no unit)
change of inferred chi0 by ionic mode: 0.13 %
index error: 0.01 (no unit)
change of n^2-1 by index error: 1.34 %
warming: 60 K
resonance fall per kelvin: 0.5 meV/K
resonance after warming: 9.97 eV
excess after warming: 4.01 %
change of chi0 itself by warming: 0.60 %
```
